# Electron density for a 0.092 eV bare plasmon in n-type GaN

## Question

A heavily doped, bulk n-type GaN layer is modelled as free electrons in one isotropic parabolic band. The band mass is $m=0.2$ electron masses and the high-frequency permittivity is $\varepsilon_\infty=5.35$. The bare plasmon is the collective oscillation of these electrons when the lattice ions are held still, so that only the bound electrons screen, through $\varepsilon_\infty$.

Use atomic units in the algebra ($\hbar=e=m_e=4\pi\varepsilon_0=1$), so that a frequency $\omega$ is also an energy. For numbers, $e^2/4\pi\varepsilon_0=14.3996$ eV Å and $\hbar^2/m_e=7.6200$ eV Å$^2$.

(a) Derive the bare plasmon frequency at long wavelength without damping. Find the electron density $n$ for which its energy is 0.092 eV, and say how sensitive the answer is to the inputs.

(b) The electrons are a Fermi gas, not a fluid at rest. Show in the mean-field approximation how their motion changes the frequency at small wave vector $q$. Evaluate the change at $q=0.10$ nm$^{-1}$.

(c) The longitudinal optical (LO) phonon energy of GaN is also roughly 0.092 eV, and the transverse one roughly 0.069 eV. Release the ions. At what energies does the crystal of part (a) oscillate? Can any density give a mode at the LO energy? When would the static permittivity be the right one to use?

(d) The mobility is roughly 200 cm$^2$/Vs. Find the effect of damping on the bare plasmon.

(e) The band obeys $E(1+\alpha E)=k^2/2m$ with $\alpha=(1-m)^2/E_g$ and a gap $E_g$ of roughly 3.4 eV. Correct the density of part (a).

(f) What does the density mean for a real layer?

## Model answers

### (a) The density

Displace all electrons by $x$ along the direction of the wave. Each has charge $-1$, so the polarization is $P=-nx$. There is no external charge, so the displacement field of a longitudinal wave vanishes:

$$\varepsilon_\infty F+4\pi P=0\quad\Rightarrow\quad F=\frac{4\pi n x}{\varepsilon_\infty}.$$

The force on an electron is $-F$, which pulls it back:

$$m\ddot x=-\frac{4\pi n}{\varepsilon_\infty}x,\qquad \omega_p^2=\frac{4\pi n}{\varepsilon_\infty m},\qquad n=\frac{\varepsilon_\infty m\,\omega_p^2}{4\pi}.$$

With energies in eV and lengths in Å, the factors $e^2/4\pi\varepsilon_0$ and $\hbar^2/m_e$ return to the denominator:

$$n=\frac{5.35\times0.2\times(0.092)^2}{4\pi\times14.3996\times7.6200}=6.57\times10^{-6}\ \text{Å}^{-3}.$$

Since 1 Å$^{-3}$ is $10^{24}$ cm$^{-3}$, **$n=6.57\times10^{18}$ cm$^{-3}$**, or about $6.6\times10^{18}$ cm$^{-3}$ at the accuracy of the inputs.

The density is proportional to $\varepsilon_\infty$ and $m$, and to the square of the energy. With the other inputs fixed, an energy of 0.091 eV gives $6.43\times10^{18}$ cm$^{-3}$, and a mass of 0.22 gives $7.2\times10^{18}$ cm$^{-3}$.

### (b) Motion of the electrons

Let each electron feel a weak potential energy $U e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ plus its complex conjugate. A state $\mathbf k$ is mixed with $\mathbf k\pm\mathbf q$, at energy costs

$$\Delta_\pm=\pm\frac{\mathbf k\cdot\mathbf q}{m}+\frac{q^2}{2m}.$$

First-order perturbation theory gives amplitudes $U/(\omega-\Delta_+)$ and $-U^*/(\omega+\Delta_-)$, apart from phase factors. Their interference with the original wave gives the density change $\delta n=\chi U$. The occupation $f$ is even in $\mathbf k$, so $\Delta_-$ may be replaced by $\Delta_+\equiv\Delta$ in the sum:

$$\chi=2\int\!\frac{d^3k}{(2\pi)^3}f\left[\frac1{\omega-\Delta}-\frac1{\omega+\Delta}\right]=2\int\!\frac{d^3k}{(2\pi)^3}f\,\frac{2\Delta}{\omega^2-\Delta^2}.$$

Transitions between two occupied states cancel in pairs, so the exclusion principle is respected.

In a free oscillation the electrons produce $U$ themselves. Poisson's equation gives $U=4\pi\,\delta n/(\varepsilon_\infty q^2)$, hence $1=4\pi\chi/(\varepsilon_\infty q^2)$. For $|\Delta|\ll\omega$, expand

$$\frac{2\Delta}{\omega^2-\Delta^2}=\frac{2\Delta}{\omega^2}+\frac{2\Delta^3}{\omega^4}+\dots$$

Averages over the occupied states remove odd powers of $\mathbf k\cdot\mathbf q$. With $\mathbf v=\mathbf k/m$ and $\langle(\mathbf v\cdot\mathbf q)^2\rangle=q^2\langle v^2\rangle/3$,

$$\langle\Delta\rangle=\frac{q^2}{2m},\qquad \langle\Delta^3\rangle=3\cdot\frac{q^2\langle v^2\rangle}{3}\cdot\frac{q^2}{2m}+O(q^6).$$

The condition for the oscillation becomes

$$1=\frac{\omega_p^2}{\omega^2}\left(1+\frac{\langle v^2\rangle q^2}{\omega^2}\right)+O(q^4)\quad\Rightarrow\quad \omega^2=\omega_p^2+\langle v^2\rangle q^2+O(q^4).$$

As $q\to0$ the result of part (a) returns, whatever the temperature. This rests on the parabolic band, in which every electron has the same mass.

At zero temperature the states fill a sphere of radius $k_F=(3\pi^2n)^{1/3}=0.579$ nm$^{-1}$, and the Fermi energy is $E_F=k_F^2/2m=0.0639$ eV. The mean square velocity is

$$\langle v^2\rangle=\frac{1}{m^2}\,\frac{\int_0^{k_F}k^4dk}{\int_0^{k_F}k^2dk}=\frac35v_F^2,\qquad v_F=\frac{k_F}{m}.$$

At $q=0.10$ nm$^{-1}$, $v_Fq=2E_Fq/k_F=0.022$ eV, well below $\omega_p$, and

$$\omega=\sqrt{(0.092)^2+0.6\,(0.022)^2}=0.0936\ \text{eV}.$$

At 300 K the thermal energy, 0.0259 eV, is not small beside $E_F$. The faster thermal electrons raise $\langle v^2\rangle$, and numerical solution of the mean-field condition gives 0.0944 eV. The mean-field shift from 0.092 eV is thus below 3 % at this wave vector. Exchange and correlation, which the mean field leaves out, can change this shift.

### (c) Released ions

Describe the ions by a mass-weighted displacement $w$ with polarization $gw$:

$$\ddot w=-\omega_T^2w+gF.$$

Use $y=\sqrt{nm}\,x$ for the electrons. Their polarization is $-nx=-\sqrt{n/m}\,y$, and $m\ddot x=-F$ becomes $\ddot y=-\sqrt{n/m}\,F$. Both polarizations enter the common field:

$$F=-\frac{4\pi}{\varepsilon_\infty}\left(gw-\sqrt{\frac nm}\,y\right).$$

Without electrons, the ionic equation gives $\omega_L^2=\omega_T^2+4\pi g^2/\varepsilon_\infty$, which fixes $g$ from the two phonon energies. Put $c=\sqrt{\omega_L^2-\omega_T^2}$. Substitution of $F$ gives

$$\ddot w=-\omega_L^2w+c\,\omega_p\,y,\qquad \ddot y=c\,\omega_p\,w-\omega_p^2y.$$

For oscillation at $\omega$ the determinant must vanish:

$$(\omega_L^2-\omega^2)(\omega_p^2-\omega^2)=c^2\omega_p^2.$$

At the density of part (a), $\omega_p=\omega_L$. The left side is then a perfect square, and

$$\omega_\pm^2=\omega_L^2\pm\omega_L\sqrt{\omega_L^2-\omega_T^2}.$$

In eV$^2$, the first term is $(0.092)^2=0.00846$ and the second is $0.092\sqrt{(0.092)^2-(0.069)^2}=0.00560$. The modes lie at **0.0535 eV and 0.1186 eV**, and neither is at 0.092 eV. Wurtzite GaN is not isotropic, and the phonon energies used here are close to those for polarization perpendicular to the c axis. Along c they are roughly 0.066 and 0.091 eV; with the same $\omega_p$ the determinant condition then gives about 0.051 and 0.119 eV.

The first equation of motion gives $w=y$ for the lower mode and $w=-y$ for the upper. Each is therefore half ionic and half electronic in these mass-weighted coordinates. The two polarizations oppose each other in the lower mode and add in the upper, where the restoring field is stronger.

To see whether another density would help, write $s=\omega^2$ and

$$D(s)=(\omega_L^2-s)(\omega_p^2-s)-c^2\omega_p^2.$$

Then

$$D(0)=\omega_p^2\omega_T^2>0,\qquad D(\omega_T^2)=-c^2\omega_T^2<0,\qquad D(\omega_L^2)=-c^2\omega_p^2<0,$$

and $D$ is positive at large $s$. A quadratic has two roots, so one lies below $\omega_T^2$ and the other above $\omega_L^2$. In this undamped, long-wavelength model no nonzero density puts a mode at the LO energy. The density of part (a) marks the crossing of the two uncoupled energies.

The limits settle the choice of permittivity. The product of the roots is $D(0)$, so $\omega_-^2\omega_+^2=\omega_p^2\omega_T^2$.

- **Low density.** Here $\omega_+\to\omega_L$, so $\omega_-^2\to\omega_p^2\omega_T^2/\omega_L^2=4\pi n/(\varepsilon_s m)$, with $\varepsilon_s=\varepsilon_\infty\omega_L^2/\omega_T^2=9.51$. This is the static permittivity: the ions follow a slow electron oscillation.
- **High density.** The sum of the roots is $\omega_L^2+\omega_p^2$, so $\omega_+\to\omega_p$ and $\omega_-\to\omega_T$. The ions are too slow to follow the upper mode, and $\varepsilon_\infty$ is right for it.

The static value is thus justified for a mode far below $\omega_T$. Used at 0.092 eV, it would give $1.17\times10^{19}$ cm$^{-3}$, but by the root argument above the coupled system has no mode at 0.092 eV at that density either.

### (d) Damping

Add a friction force $-m\dot x/\tau$. In a steady field this balances the driving force at a drift speed $\tau F/m$, so the mobility is $\mu=\tau/m$ and $1/\tau=1/(m\mu)$. For 200 cm$^2$/Vs, with units restored, $\hbar/\tau=0.0289$ eV.

The equation $\ddot x+\dot x/\tau+\omega_p^2x=0$ with $x\propto e^{-i\Omega t}$ gives

$$\Omega^2+\frac{i\Omega}{\tau}-\omega_p^2=0,\qquad \Omega=-\frac{i}{2\tau}\pm\sqrt{\omega_p^2-\frac1{4\tau^2}}.$$

The oscillation energy becomes $\sqrt{(0.092)^2-(0.0289)^2/4}=0.0909$ eV. The shift is about 1 %, but the resonance is broad: $\omega_p\tau=3.2$. This assumes that the scattering rate found from steady transport also holds at the plasmon frequency. The separation of the coupled modes in part (c), 0.0651 eV, is more than twice $\hbar/\tau$. The low-density limit of part (c) is more fragile: with this friction, a mode whose undamped energy is below about $\hbar/2\tau=0.014$ eV decays without oscillating, so a higher mobility is needed to observe it as an oscillation.

### (e) Nonparabolic band

Solving the band equation for $E$ gives

$$E=\frac{s-1}{2\alpha},\qquad s=\sqrt{1+\frac{2\alpha k^2}{m}},\qquad v=\frac{dE}{dk}=\frac{k}{ms},$$

where $s$ now denotes this square root. A uniform field shifts the whole occupied region by $\delta$ in $k$-space, with $\dot\delta=-F$. To first order the particle current is $\delta$ times the integral of $\partial v_x/\partial k_x$ over occupied states. By isotropy this derivative may be replaced by $\nabla_k\!\cdot\mathbf v/3$. At zero temperature the divergence theorem turns the integral into a surface term:

$$\frac{2}{(2\pi)^3}\cdot\frac13\cdot4\pi k_F^2\,v(k_F)=\frac{k_F^3}{3\pi^2}\,\frac1{m s_F}=\frac{n}{m s_F},\qquad s_F=s(k_F).$$

So $m$ is replaced by $m s_F$ in part (a), and at fixed plasmon energy $n=n_0s_F(n)$, where $n_0$ is the parabolic result.

Here $\alpha=0.64/3.4=0.188$ eV$^{-1}$. A first estimate uses $k_F$ at $n_0$: $s_F=\sqrt{1+4\alpha E_F}=\sqrt{1+4(0.188)(0.0639)}=1.024$. The self-consistent solution is $6.73\times10^{18}$ cm$^{-3}$, 2.4 % above $n_0$.

At 300 K the integral runs over the thermal occupation. Differentiating $v$ gives $dv/dk=1/(ms^3)$, so

$$\frac{\nabla_k\!\cdot\mathbf v}{3}=\frac13\left(\frac{dv}{dk}+\frac{2v}{k}\right)=\frac{1}{3m}\left(\frac1{s^3}+\frac2s\right),$$

which falls as $k$ grows. Thermally excited electrons therefore contribute less, and more are needed: $6.81\times10^{18}$ cm$^{-3}$, 3.6 % above $n_0$.

### (f) Meaning for a real layer

A density of several $10^{18}$ cm$^{-3}$ is in the range of heavily doped n-type GaN, such as contact layers. It counts free electrons, not donors; compensating acceptors make the two differ. With the donor radius $a=\varepsilon_s/m$ in atomic units, $n^{1/3}a=0.47$. This exceeds the rough Mott value of 0.25, so isolated donors binding their electrons are a poor picture here.

At long wavelength, the assumption that fails most severely is that of fixed ions: releasing them replaces one energy of 0.092 eV by two, at 0.0535 and 0.1186 eV. These two energies should not be carried over unchanged to the scattering of electrons near the Fermi energy. By conservation of energy and momentum, an electron at the Fermi energy can absorb a quantum $\omega$ only if $q\ge\sqrt{2m}\,(\sqrt{E_F+\omega}-\sqrt{E_F})$. For quanta of 0.0535 and 0.1186 eV this is 0.21 and 0.40 nm$^{-1}$, where $v_Fq$ is 0.045 and 0.088 eV, no longer small beside the quantum itself. Scattering of these electrons therefore needs the response of electrons and ions at finite $q$. Hot electrons reach smaller wave vectors: in the parabolic band an electron of energy $E$ can emit a quantum $\omega$ from $q=\sqrt{2m}\,(\sqrt E-\sqrt{E-\omega})$, which at $E=1$ eV is 0.06 and 0.14 nm$^{-1}$, with $v_Fq$ about a quarter of the quantum. Near such thresholds the long-wavelength energies are a better guide. The corrections in (b), (d) and (e) move energies or densities by a few per cent for the stated inputs. The formula does not apply to the two-dimensional electron channel of a transistor, where the field spreads outside the electron sheet and the restoring force is different.

The main computed values are collected in the numerical output below.

## Calculated quantities

```
band mass: 0.20 electron masses
high-frequency permittivity: 5.35
target bare plasmon energy: 0.0920 eV
e^2/(4 pi eps0): 14.3996 eV angstrom
hbar^2/m_e: 7.6200 eV angstrom^2
required density: 6.5682e-06 per cubic angstrom
required density: 6.5682e+18 cm^-3
sheet-model energy at this density: 0.092000 eV
density for energy 0.091 eV: 6.426e+18 cm^-3
density for mass 0.22: 7.225e+18 cm^-3
rough transverse phonon energy: 0.0690 eV
LO phonon energy, set equal to plasmon: 0.0920 eV
lower coupled mode: 0.0535 eV
upper coupled mode: 0.1186 eV
splitting of coupled modes: 0.0651 eV
electronic share of lower mode: 0.500
electronic share of upper mode: 0.500
static permittivity from the phonon energies: 9.51
density if static permittivity is used: 1.168e+19 cm^-3
Mott number n^(1/3) a: 0.471
rough mobility: 200 cm2/Vs
damping energy hbar/tau: 0.0289 eV
damped plasmon energy, formula: 0.0909 eV
damped plasmon energy, sheet model: 0.0909 eV
plasmon energy over damping energy: 3.18
temperature: 300 K
thermal energy kT: 0.0259 eV
Fermi wave vector: 0.5794 nm^-1
Fermi energy at 0 K: 0.0639 eV
chemical potential at 300 K: 0.0535 eV
example wave vector: 0.10 nm^-1
bare plasmon at that wave vector, 0 K: 0.0936 eV
bare plasmon at that wave vector, 300 K: 0.0944 eV
rough band gap: 3.4 eV
nonparabolicity alpha: 0.188 eV^-1
density with nonparabolic band, 0 K: 6.727e+18 cm^-3
density with nonparabolic band, 300 K: 6.807e+18 cm^-3
nonparabolic change of density, 0 K: 2.4 %
nonparabolic change of density, 300 K: 3.6 %
```
